Dear colleague,

Four square tiles give the mean and centre temperature rise of your thin-film resistor in closed form. The premises: the film dissipates power P uniformly over its area, and all of it enters the alumina, modelled as a homogeneous, isotropic half-space of constant conductivity k. The rest of the surface is adiabatic, the state is steady, and the rise θ is counted from the temperature far away.

**General statement**

A surface point source dP sends its heat through hemispheres of area 2πr², so θ = dP/(2πkr). For flux q on a rectangle with sides u and v, integration in polar coordinates about a corner gives the corner rise qG(u,v)/(2πk), where

G(u,v) = u arsinh(v/u) + v arsinh(u/v).

Four such rectangles meet at the centre of a source with half-sides a and b:

θ_centre = (2q/(πk)) [a arsinh(b/a) + b arsinh(a/b)].

At a point (x,y) inside the source, measured from its centre, add the four G with sides a ± x and b ± y.

For the mean over a rectangle L × W, weight each separation by its number of point pairs:

Φ(L,W) = ∫₀ᴸ∫₀ᵂ (L−x)(W−y)/√(x²+y²) dy dx
= ½L²W arsinh(W/L) + ½LW² arsinh(L/W) + [L³ + W³ − (L²+W²)^(3/2)]/6.

The four sign choices of the separation give R = θ_mean/P = 2Φ/(πkL²W²).

**Four tiles**

Cut the square of side 2a into tiles of side a, numbered around the centre. Let M_ij be the mean rise of tile i per unit power in tile j, in units of 1/(2πka). Its first row is (s, n, d, n), for self, edge neighbour and diagonal neighbour. An offset of one tile gives separations the triangular weight (2−x) − 2 max(1−x, 0) on 0 ≤ x ≤ 2, with lengths in units of a. Hence

s = 4Φ(1,1) = 2.973
n = 2Φ(2,1) − 4Φ(1,1) = 1.112
d = Φ(2,2) − 4Φ(2,1) + 4Φ(1,1) = 0.7490.

Each tile carries P/4, so every tile has the same mean rise, and

R = (s + 2n + d)/(8πka) = Φ(2,2)/(8πka).

Since Φ(2,2) = 8Φ(1,1),

R = [arsinh 1 + (1−√2)/3]/(πka).

The general formula with L = W = 2a gives the same. The four tile corners meeting at the centre add up to θ_centre/P = arsinh(1)/(πka), again the general result with b = a.

**Numbers**

Take a = 0.1 mm, P = 0.5 W and an assumed k = 25 W/(m K). The model gives R = 94.6 K/W, a mean rise of 47.3 K and a centre rise of 56.1 K.

**Other shapes**

With A the source area, the square has k√A R = 2Φ(1,1)/π = 0.473. For a disc of radius c, integrating over chords and averaging gives θ_mean = 8qc/(3πk), hence k√A R = 8/(3π^(3/2)) = 0.479, slightly more than the square.

For a long source, a/b → 0, set L = 2b and W = 2a. Then Φ → ½LW²[ln(2L/W) + ½], so

R → [ln(2b/a) + ½]/(2πkb).